\section*{Why CuPt-Type Ordering Lowers the Direct Gap of GaInP}

\section{The situation and the contributions}

Two films of Ga$_{0.5}$In$_{0.5}$P can have the same composition and different gaps. In one, Ga and In occupy the cation sites at random. In the other, the (111) cation planes are alternately rich in Ga and in In, which is called CuPt-type order, and the gap is smaller. No atom has been added or removed, so the arrangement itself must act on the band edges.

Ordering doubles the period along [111] and folds an L-point conduction state onto the zone centre, where it can repel the conduction minimum. Four things have to be kept apart: the folding, the repulsion, the lowering that disorder already causes in the random alloy, and the movement of the valence edge.

Let the Ga fraction alternate between $(1+\eta)/2$ and $(1-\eta)/2$, so that $\eta=0$ means no long-range order and $\eta=1$ perfect order. The virtual crystal, in which every cation is the average of Ga and In, is the starting point of the calculation. It is not the random alloy.

\section{Folding alone: no shift}

Write a translation of the cation lattice as $\mathbf T=n_1\mathbf a_1+n_2\mathbf a_2+n_3\mathbf a_3$, with reciprocal vectors $\mathbf b_i\cdot\mathbf a_j=2\pi\delta_{ij}$. The plane type alternates with the parity of $n_1+n_2+n_3$, so the ordered crystal keeps only translations for which this sum is even. A wavevector folds onto the new zone centre if $\mathbf k\cdot\mathbf T$ is a multiple of $2\pi$ for all of them. For the L point along the ordering axis,
\begin{equation}
\mathbf k_L=\tfrac12(\mathbf b_1+\mathbf b_2+\mathbf b_3),\qquad
\mathbf k_L\cdot\mathbf T=\pi(n_1+n_2+n_3),
\end{equation}
and the condition holds. Another L point is $\mathbf b_1/2$. The allowed translation $\mathbf a_1+\mathbf a_2$ gives it the phase $\pi$, so it does not fold to the centre; $\mathbf b_2/2$ and $\mathbf b_3/2$ fail likewise. One of the four L points is folded.

If the two kinds of plane are identical, the doubled cell is merely another description of the same crystal. Its zone-centre spectrum is the union of the old $\Gamma$ and L spectra, and no level has moved. Folding permits a coupling; a difference between the planes must supply it.

\section{What the ordering potential couples}

Take cation parameters linear in composition, so that $H(\eta)=H_0+\eta W$. Let $\mathcal T$ be a translation that exchanges the two kinds of plane. It leaves $H_0$ unchanged and reverses the ordering potential: $\mathcal T W\mathcal T^\dagger=-W$. A $\Gamma$ state has $\mathcal T$-eigenvalue $t=+1$ and a folded L state has $t=-1$. Inserting $\mathcal T^\dagger\mathcal T=1$ on both sides of $W$ gives
\begin{equation}
\langle a|W|b\rangle=-t_a t_b\,\langle a|W|b\rangle .
\end{equation}
The element vanishes unless $t_at_b=-1$. Thus $W$ connects $\Gamma$ states with L states and nothing else at the zone centre, and the conduction minimum $\Gamma_{1c}$ has no first-order shift. Both $\Gamma_{1c}$ and the lowest L conduction state $L_{1c}$ are unchanged by the threefold rotation and the mirror planes of the ordering axis, so symmetry allows a coupling between them. Its size needs a model.

\subsection{The model}

Each atom carries $s$, $p_x,p_y,p_z$ and an excited $s^*$ orbital, coupled to nearest neighbours. The bonds from a cation to its anions have direction signs $\mathbf u_1=(1,1,1)$, $\mathbf u_2=(1,-1,-1)$, $\mathbf u_3=(-1,1,-1)$, $\mathbf u_4=(-1,-1,1)$. A bond contributes $V_{ss}/4$ between $s$ orbitals, $V_{xx}/4$ between like $p$ orbitals and $u_iu_jV_{xy}/4$ between unlike ones. An $s$ or $s^*$ orbital on the cation couples to anion $p_i$ with $+u_iV/4$; one on the anion couples to cation $p_i$ with $-u_iV/4$. Other pairs are uncoupled. The parameters, in eV, are

\begin{center}
\begin{tabular}{lcc}
 & Ga & In\\
cation $s$ energy & $-2.2$ & $-1.5$\\
$V_{ss}$ & $-7.4$ & $-5.4$\\
$V_{xx}$, $V_{xy}$ & 2.1, 5.1 & 1.9, 4.2\\
anion $s$--cation $p$ & 3.7 & 2.8\\
cation $s$--anion $p$ & 6.3 & 5.6\\
anion $s^*$--cation $p$ & 4.6 & 3.5\\
cation $s^*$--anion $p$ & 5.1 & 4.5
\end{tabular}
\end{center}

The cation $p$ energy is 4.1 and the P $s$ and $p$ energies are $-8.3$ and 1.0. The $s^*$ energies are 7.1 (cation) and 8.4 (P), both raised by 1.567 so that $L_{1c}$ lies a chosen 0.20 eV above $\Gamma_{1c}$. These are rough values in the regime of GaP and InP, not a first-principles result. For pure GaP they put the conduction minimum at L, whereas in the real crystal it lies near X, so the model should not be used at that end of the composition range. At equal composition the model's X conduction level lies 0.68 eV above $\Gamma_{1c}$, against roughly 0.3 eV in the real alloy, so coupling to X-like states is likely to be understated. Spin--orbit coupling, strain and atomic relaxation are left out here.

\subsection{The conduction minimum and its coupling}

At $\Gamma$ the four bonds add in phase. Since $\sum_i\mathbf u_i=0$, the $s$ and $p$ orbitals decouple. With the mean values $-1.85$ for the cation $s$ energy and $-6.4$ for $V_{ss}$, the upper root of the $2\times2$ $s$ problem is
\begin{equation}
E_\Gamma=\frac{-8.3-1.85}{2}+\sqrt{\left(\frac{-1.85+8.3}{2}\right)^2+6.4^2}=2.092\ \text{eV}.
\end{equation}
The cation row, $(E_\Gamma+1.85)\,c=-6.4\,a$, gives $a=-0.616\,c$. After normalization the amplitudes are $c=0.851$ on the cation and $a=-0.524$ on the anion.

Now apply $W$. Denote Ga-minus-In differences by $\delta$; a cation in a Ga plane differs from the mean by $+\delta/2$ and one in an In plane by $-\delta/2$. The result is a wave that alternates from plane to plane. Each anion has one bond to a cation of its own cell and three to cells of opposite parity, so its bond sums are $(1-3)/4=-1/2$ for $s$ and, using $\sum_i\mathbf u_i=0$,
\begin{equation}
\tfrac14(\mathbf u_1-\mathbf u_2-\mathbf u_3-\mathbf u_4)=\tfrac12\mathbf u_1
\end{equation}
for $p$. The vector $\mathbf u_1/2$ has length $\sqrt3/2$ along [111]. The components of $W|\Gamma_{1c}\rangle$ are therefore
\begin{align}
\text{cation } s:&\quad \tfrac12(\delta E_s\,c+\delta V_{ss}\,a)
=\tfrac12(-0.596+1.049)=0.226,\\
\text{anion } s:&\quad -\tfrac14\,\delta V_{ss}\,c=0.426,\\
\text{anion } p_{[111]}:&\quad \tfrac{\sqrt3}{4}\,\delta V_{sp}\,c=0.258,
\end{align}
in eV, with $\delta E_s=-0.7$, $\delta V_{ss}=-2.0$ and, for cation $s$--anion $p$, $\delta V_{sp}=0.7$. All other components vanish. On the cation, the site-energy and bond differences oppose each other and the bond term wins.

The squared length of this vector is 0.299 eV$^2$. Numerical diagonalization at L supplies the eigenvector of $L_{1c}$, and the overlap is
\begin{equation}
V=|\langle L_{1c}|W|\Gamma_{1c}\rangle|=0.359\ \text{eV},\qquad V^2=0.129\ \text{eV}^2 .
\end{equation}
So $L_{1c}$ receives 43\% of the squared strength, and the rest goes to more distant L states.

\section{The repulsion, first weak and then strong}

For weak order, second-order perturbation theory gives
\begin{equation}
\delta E_c=\eta^2\sum_n\frac{|\langle L_n|W|\Gamma_{1c}\rangle|^2}{E_\Gamma-E_{L_n}} .
\end{equation}
Levels above push down, and levels below push up. The full sum is $-0.651\,\eta^2$ eV. The $L_{1c}$ term alone is $-0.129/0.20=-0.646$ eV, or 99\% of it.

The remaining 0.170 eV$^2$ of squared strength contributes only about $-0.005$ eV. Distance alone cannot explain this: with one sign throughout, it would require levels some 30 eV away. For the states reached here, take the $p$ orbitals along [111]. Every level of the L matrix then lies within some row's interval: the diagonal element plus or minus the sum of the absolute off-diagonal elements. The lowest limit comes from the anion $s$ row, $-8.3-(3.2+2.8)=-14.3$ eV, and the highest from the cation $p$ row, $4.1+(2.8+3.5+3.7)=14.1$ eV. All these levels are thus less than 17 eV from $E_\Gamma$, and pushes of a single sign would add up to at least 0.010 eV. Upward and downward pushes must therefore partly cancel.

At full order $V$ exceeds the offset $\Delta=E_L-E_\Gamma=0.20$ eV, and perturbation theory is unsuitable. Keep the two conduction states and measure energy from $E_\Gamma$:
\begin{equation}
\det\begin{pmatrix}-x&\eta V\\ \eta V&\Delta-x\end{pmatrix}
=x^2-\Delta x-\eta^2V^2=0 .
\end{equation}
The lower root is the shift,
\begin{equation}
x_-=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+\eta^2V^2}.
\label{eq:two}
\end{equation}
For $\eta V\ll\Delta/2$, expanding the root gives $x_-\simeq-\eta^2V^2/\Delta$, the perturbative result. For $\eta V\gg\Delta/2$ it tends to $\Delta/2-\eta V$, linear in the order parameter. The two scales are equal at $\eta=\Delta/(2V)=0.28$, and there the quadratic law already overestimates the shift by about a fifth.

At $\eta=1$,
\begin{equation}
x_-=0.100-\sqrt{0.0100+0.1292}=-0.273\ \text{eV}.
\end{equation}
Diagonalizing the full 20-orbital Hamiltonian of the two-cation cell gives $-0.267$ eV. The two-level result is 2\% larger in size, whereas the quadratic law overestimates the shift by a factor of 2.4.

The lower state is no longer nearly pure $\Gamma$: its weight is 65\% on $\Gamma_{1c}$ and 35\% on $L_{1c}$. To isolate the cause, delete $L_{1c}$ from the full Hamiltonian and keep every other state and coupling. The shift falls from $-0.267$ to $-0.005$ eV. In this model the lowering from the virtual crystal is thus almost entirely the repulsion by $L_{1c}$.

The offset matters less than the weak-order formula suggests. With $V$ held fixed, Eq.~(\ref{eq:two}) gives $-0.313$ eV for $\Delta=0.10$ eV and $-0.239$ eV for $\Delta=0.30$ eV. If $L_{1c}$ lay below $\Gamma_{1c}$, the folded state would instead push $\Gamma_{1c}$ upward, and the lowest state would be mainly L-like under weak order, approaching an even mixture under strong order.

\section{The random alloy is already lowered}

A random alloy is not a virtual crystal. Give each of the $N$ cation sites a number $\sigma_{\mathbf R}=+1$ for Ga and $-1$ for In, and define
\begin{equation}
\sigma_{\mathbf q}=\frac1N\sum_{\mathbf R}\sigma_{\mathbf R}e^{-i\mathbf q\cdot\mathbf R},
\qquad
\sum_{\mathbf q}|\sigma_{\mathbf q}|^2=\frac1N\sum_{\mathbf R}\sigma_{\mathbf R}^2=1 .
\end{equation}
The sum rule follows from the orthogonality of the plane waves and $\sigma_{\mathbf R}^2=1$. At equal composition $\sigma_0=0$. Every arrangement therefore has the same total fluctuation, and ordering redistributes it among wavevectors. Perfect CuPt order puts all of it at $\mathbf k_L$; a random alloy spreads it, on average evenly, over all $\mathbf q\neq0$.

Let $S(\mathbf q)$ be the second-order shift of $\Gamma_{1c}$ caused by a composition wave of unit amplitude, and $\bar S$ its average over $\mathbf q$. Partial order has $|\sigma_{\mathbf k_L}|^2=\eta^2$ and leaves $1-\eta^2$ spread over the other wavevectors. For a large crystal, to second order,
\begin{equation}
\delta E_c(\eta)-\delta E_c(0)
=\eta^2S(\mathbf k_L)+(1-\eta^2)\bar S-\bar S
=\eta^2\left[S(\mathbf k_L)-\bar S\right].
\label{eq:random}
\end{equation}
Ordering lowers the edge relative to the random alloy if its own wavevector is more effective than the average one. The nearby, strongly coupled $L_{1c}$ makes it so here.

Because the coupling is strong, the numbers come from diagonalizing periodic cells with 64 cations, 32 Ga and 32 In, averaged over 12 random arrangements. The edges move as follows, relative to the virtual crystal.

\begin{center}
\begin{tabular}{lccc}
 & conduction & valence & gap (eV)\\
virtual crystal & 0 & 0 & 2.072\\
random alloy & $-0.140$ & $+0.015$ & 1.917\\
full order & $-0.267$ & $+0.019$ & 1.786
\end{tabular}
\end{center}

The standard error of the random gap is 0.003 eV. It measures sampling and not the effect of the cell size. A few cells of 512 to 4096 cations give the same random gap to within 0.001 eV, a random valence shift of $+0.014$ eV, and a half-order change (discussed below) between $-0.042$ and $-0.046$ eV. Going from random to fully ordered changes the gap by
\begin{equation}
1.786-1.917=-0.132\ \text{eV}
\end{equation}
(before rounding the gaps), or from 647 to 694 nm in wavelength. This is about half the shift computed from the virtual crystal. The conduction edge supplies $-0.127$ eV of it and the valence edge about $-0.005$ eV.

The repulsion remains decisive with this reference. Without $L_{1c}$ the ordered conduction edge would lie 0.005 eV below the virtual-crystal level, while the edge of the random alloy, with all its states kept, lies 0.140 eV below it. Ordering would then raise the conduction edge.

For half order, $\eta=0.5$, Ga occupies 24 of the 32 sites in one set of planes and 8 of 32 in the other. Twelve such cells give a mean gap of $1.874\pm0.003$ eV, a change of $-0.044\pm0.004$ eV from random. This is 33\% of the full-order change, with a sampling uncertainty of about 3 percentage points. Equation~(\ref{eq:random}) predicts 25\%. The excess has the direction expected from saturation: Eq.~(\ref{eq:two}), which contains no disorder, gives $-0.106$ eV at half order, or 39\% of its full-order value. That saturation accounts for the whole excess is a conjecture.

\section{The valence edge}

Ordering also singles out an axis for the valence $p$ states. Let the crystal field split them by $D>0$, with the two states perpendicular to the axis above the parallel one and the mean energy fixed. Their energies are $D/3$, $D/3$ and $-2D/3$. Add spin--orbit coupling $(2S_0/3)\,\mathbf L\cdot\mathbf S$, where $S_0$ is the splitting at $D=0$. The state with $m=1$ and spin up has $\mathbf L\cdot\mathbf S=1/2$ and couples to no other, so
\begin{equation}
E_1=\frac D3+\frac{S_0}{3}.
\end{equation}
Without order the top is at $S_0/3$. It therefore rises by $D/3$, whatever the value of $S_0$. The states $|m{=}1,\downarrow\rangle$ and $|m{=}0,\uparrow\rangle$ mix through
\begin{equation}
\begin{pmatrix}(D-S_0)/3&\sqrt2\,S_0/3\\ \sqrt2\,S_0/3&-2D/3\end{pmatrix}.
\end{equation}
The mean of the diagonal is $-(D+S_0)/6$ and half its difference is $(D-S_0/3)/2$. The square under the root is
\begin{equation}
\frac{(D-S_0/3)^2}{4}+\frac{2S_0^2}{9}
=\frac{D^2+S_0^2}{4}-\frac{DS_0}{6}
=\frac{(D+S_0)^2-\frac83DS_0}{4}.
\end{equation}
Subtracting the upper root from $E_1$ gives the splitting of the top two levels,
\begin{equation}
E_1-E_2=\frac12\left[D+S_0-\sqrt{(D+S_0)^2-\tfrac83DS_0}\right].
\end{equation}

With rough assumed values $D=0.20$ eV at full order and $S_0=0.10$ eV, the edge rises by 0.067 eV and the splitting is 0.054 eV. This rise is measured from the alloy without order, so its counterpart in the orbital model is the step from random to full order, only about 0.005 eV. The difference lies in $D$ itself. At full order the orbital model puts the two perpendicular states only 0.017 eV above the parallel one, about a twelfth of the assumed value, and $D/3\approx0.006$ eV matches its small step. The mean of the three levels moves by less than 0.001 eV between random and full order. The two numbers are alternative estimates of the same step and must not be added. If the larger one is used instead, the total reduction becomes $0.127+0.067\approx0.19$ eV, of which the valence edge supplies about a third. Conduction repulsion is then still the larger part, but no longer nearly the whole.

\section{The model beside real films}

The model's random gap of 1.92 eV is close to the roughly 1.9 eV of disordered GaInP, as the rough parameters intend. Full order is the assumption that grown films break. For strongly ordered films $\eta$ is roughly one half, which in the model cuts the reduction from 0.132 to 0.044 eV. Observed reductions reach roughly 0.1 eV, so the model is too weak at that order. The understated valence shift is one candidate; atomic relaxation and errors in $V$ are others, and their shares are not determined here.

Other influences can be comparable with the model's half-order effect. Raising the Ga fraction by 0.01 raises the virtual-crystal gap by 0.014 eV, a third of that effect. With a rough thermal slope of $-0.4$ meV/K, heating by 100 K lowers the gap by 0.04 eV, about as much as half order does in the model. An emission wavelength can therefore indicate the degree of order only when composition, strain and temperature are known separately.
